# Charged vacancies and the linear oxidation constant of heavily doped silicon: verification in Python

```python
# Result under test: charged vacancies give
#   v(u) = (1 + a/u + b*u + c*u**2)/(1 + a + b + c)
# and the linear oxidation constant changes by r = 1 + gamma*(v - 1).
# u = exp((Fermi level - intrinsic level)/kT); a, b, c are the intrinsic
# populations of charge +1, -1, -2 relative to neutral vacancies.
# gamma is the vacancy-assisted fraction of the intrinsic reaction rate.
# Energies: eV above valence edge; densities: cm^-3; lengths: um; time: h.
import numpy as np
from scipy.constants import k as boltzmann, e as charge_unit
from scipy.special import gammaln, logsumexp
from scipy.optimize import brentq, minimize_scalar
from scipy.integrate import solve_ivp
import mpmath as mp

temperature = 1200.0
kT = boltzmann * temperature / charge_unit
gap = 0.8
band_density = 2.0e20          # same for conduction and valence bands
intrinsic_level = gap / 2
level_plus, level_minus, level_two_minus = 0.1, 0.5, 0.7
neutral_formation = 2.5
site_density = 5.0e22
charges = np.array([1, 0, -1, -2])
intrinsic_weights = np.array([
    np.exp((level_plus - intrinsic_level) / kT),
    1.0,
    np.exp((intrinsic_level - level_minus) / kT),
    np.exp((2 * intrinsic_level - level_minus - level_two_minus) / kT)])


def vacancy_ratio(u):
    a, neutral, b, c = intrinsic_weights
    return (neutral + a / u + b * u + c * u**2) / (1 + a + b + c)


def mean_charge(u):
    weights = intrinsic_weights * u ** (-charges.astype(float))
    return np.dot(charges, weights) / weights.sum()


# Canonical count: a vacancy exchanges electrons with two finite bands.
states = 200000
occupation = np.arange(states + 1)
log_choose = (gammaln(states + 1) - gammaln(occupation + 1)
              - gammaln(states - occupation + 1))


def band_sum(electrons):
    upper = np.arange(max(0, electrons - states),
                      min(states, electrons) + 1)
    terms = (log_choose[upper] + log_choose[electrons - upper]
             - upper * gap / kT)
    log_sum = logsumexp(terms)
    return log_sum, np.dot(upper, np.exp(terms - log_sum))


formation_at_valence_edge = np.array([
    neutral_formation - level_plus,
    neutral_formation,
    neutral_formation + level_minus,
    neutral_formation + level_minus + level_two_minus])


def canonical_vacancy(extra_electrons):
    electrons = states + extra_electrons
    reference, upper_number = band_sum(electrons)
    logs = [-energy / kT + band_sum(electrons + int(q))[0] - reference
            for q, energy in zip(charges, formation_at_valence_edge)]
    return np.exp(logsumexp(logs)), upper_number


canonical_intrinsic, upper_intrinsic = canonical_vacancy(0)
canonical_errors = []
for extra in (-40000, -4000, 4000, 40000):
    weight, upper_number = canonical_vacancy(extra)
    filling = upper_number / states
    canonical_u = filling / (1 - filling) * np.exp(gap / (2 * kT))
    counted_ratio = weight / canonical_intrinsic
    error = abs(vacancy_ratio(canonical_u) / counted_ratio - 1)
    canonical_errors.append(error)
    assert error < 1e-3  # finite number of band electrons
carrier_ratio_counted = upper_number / upper_intrinsic
naive_counted_error = vacancy_ratio(carrier_ratio_counted) / counted_ratio - 1
assert naive_counted_error < -0.1

# Parabolic-band carrier density, using an even integrand after x=y^2.
y = np.linspace(0, 9, 451)
dy = y[1] - y[0]


def fermi_half(eta):
    values = y**2 / (1 + np.exp(y**2 - eta))
    return 4 / np.sqrt(np.pi) * dy * (values.sum() - values[-1] / 2)


for eta in (-6.0, -1.0, 1.0):
    reference = float(mp.re(-mp.polylog(1.5, -mp.exp(eta))))
    assert abs(fermi_half(eta) / reference - 1) < 1e-9


def carriers(z):
    return (band_density * fermi_half(z - gap / (2 * kT)),
            band_density * fermi_half(-z - gap / (2 * kT)))


def net_charge_density(z):
    electrons, holes = carriers(z)
    return electrons - holes


def solve_u(net_donors):
    z = brentq(lambda value: net_charge_density(value) - net_donors,
               -12, 12, xtol=1e-13)
    return np.exp(z)


n_intrinsic = carriers(0.0)[0]
n_boltzmann = band_density * np.exp(-gap / (2 * kT))


def boltzmann_electrons(net_donors):
    root = np.sqrt(net_donors**2 / 4 + n_intrinsic**2)
    return net_donors / 2 + root


test_u = solve_u(1e19)
test_n = carriers(np.log(test_u))[0]
assert abs(test_n / boltzmann_electrons(1e19) - 1) < 0.01
heavy_u = solve_u(1e20)
heavy_n = carriers(np.log(heavy_u))[0]
corrected_u = (heavy_n / n_boltzmann
               * np.exp(heavy_n / (np.sqrt(8) * band_density)))
assert abs(corrected_u / heavy_u - 1) < 0.003
heavy_v = vacancy_ratio(heavy_u)
naive_v = vacancy_ratio(boltzmann_electrons(1e20) / n_intrinsic)
assert heavy_v > 1.1 * naive_v

# Logarithmic slope and the p-type minimum.
for u in (0.05, 0.5, 1.0, 10.0):
    step = 1e-4
    slope = (np.log(vacancy_ratio(u * np.exp(step)))
             - np.log(vacancy_ratio(u * np.exp(-step)))) / (2 * step)
    assert abs(slope + mean_charge(u)) < 1e-7
minimum = minimize_scalar(lambda z: vacancy_ratio(np.exp(z)),
                          bounds=(-5, 3), method="bounded",
                          options={"xatol": 1e-9})
minimum_u = np.exp(minimum.x)
minimum_acceptors = -net_charge_density(minimum.x)
assert abs(mean_charge(minimum_u)) < 1e-5
assert minimum_u < 1 and minimum.fun < 1

intrinsic_vacancies = (site_density * np.exp(-neutral_formation / kT)
                       * intrinsic_weights.sum())
heavy_vacancies = intrinsic_vacancies * heavy_v
vacancy_charge = heavy_vacancies * abs(mean_charge(heavy_u))
assert vacancy_charge < 1e-3 * 1e20

# Growth from flux balance, with separate reaction channels.
direct_rate = 18000.0          # um/h
vacancy_rate = 2000.0          # um/h at intrinsic vacancy density
intrinsic_rate = direct_rate + vacancy_rate
gamma = vacancy_rate / intrinsic_rate
gas_transfer = 2.0e7           # um/h
diffusivity = 2000.0           # um^2/h
solubility_ratio = 2.5e-6      # oxidant solubility / oxidant per oxide volume


def growth_rate(thickness, ratio):
    # Unknowns: outer and inner oxidant concentrations, then flux.
    matrix = np.array([
        [gas_transfer, 0.0, 1.0],
        [diffusivity, -diffusivity, -thickness],
        [0.0, direct_rate + vacancy_rate * ratio, -1.0]])
    flux = np.linalg.solve(matrix, [gas_transfer, 0.0, 0.0])[2]
    return solubility_ratio * flux


def rate_factor(ratio):
    return 1 + gamma * (ratio - 1)


def oxide_constants(ratio):
    reaction = intrinsic_rate * rate_factor(ratio)
    A = 2 * diffusivity * (1 / reaction + 1 / gas_transfer)
    B = 2 * diffusivity * solubility_ratio
    return A, B


thicknesses = []
for ratio in (1.0, heavy_v):
    growth = solve_ivp(lambda t, x: [growth_rate(x[0], ratio)],
                       (0, 1), [0.0], rtol=1e-9, atol=1e-12)
    A, B = oxide_constants(ratio)
    predicted = (-A + np.sqrt(A**2 + 4 * B)) / 2
    assert abs(growth.y[0, -1] / predicted - 1) < 1e-6
    thicknesses.append(growth.y[0, -1])
linear_intrinsic = growth_rate(0.0, 1.0)
linear_heavy = growth_rate(0.0, heavy_v)
flux_ratio = linear_heavy / linear_intrinsic
r_heavy = rate_factor(heavy_v)
transfer_ratio = intrinsic_rate / gas_transfer
finite_transfer = (r_heavy * (1 + transfer_ratio)
                   / (1 + r_heavy * transfer_ratio))
assert abs(flux_ratio / finite_transfer - 1) < 1e-9
assert abs(flux_ratio / r_heavy - 1) < 0.02
thickness_ratio = thicknesses[1] / thicknesses[0]
assert 1 < thickness_ratio < flux_ratio

# Vacancy consumption divided by its exchange rate with the interface.
consumption_ratio = 0.5
steady_rates = []
for equilibrium_ratio in (1.0, heavy_v):
    balance = solve_ivp(
        lambda t, c: equilibrium_ratio - c - consumption_ratio * c,
        (0, 30), [equilibrium_ratio], rtol=1e-10, atol=1e-12)
    steady_rates.append(direct_rate + vacancy_rate * balance.y[0, -1])
supplied_vacancy_rate = vacancy_rate / (1 + consumption_ratio)
supplied_gamma = supplied_vacancy_rate / (direct_rate + supplied_vacancy_rate)
supplied_ratio = steady_rates[1] / steady_rates[0]
assert abs(supplied_ratio / (1 + supplied_gamma * (heavy_v - 1)) - 1) < 1e-7

print(f"Temperature: {temperature:.0f} K; kT: {kT:.5f} eV")
print(f"Gap: {gap:.2f} eV; intrinsic level: {intrinsic_level:.2f} eV")
print(f"Effective density of each band: {band_density:.2e} cm^-3")
print(f"Vacancy level +/0: {level_plus:.2f} eV")
print(f"Vacancy level 0/-: {level_minus:.2f} eV")
print(f"Vacancy level -/2-: {level_two_minus:.2f} eV")
print(f"Neutral formation free energy: {neutral_formation:.2f} eV")
print(f"Lattice-site density: {site_density:.2e} cm^-3")
print(f"Intrinsic population a (+/neutral): {intrinsic_weights[0]:.5f}")
print(f"Intrinsic population b (-/neutral): {intrinsic_weights[2]:.5f}")
print(f"Intrinsic population c (2-/neutral): {intrinsic_weights[3]:.5f}")
print(f"Sum 1+a+b+c: {intrinsic_weights.sum():.5f}")
print(f"Intrinsic carrier density: {n_intrinsic:.4e} cm^-3")
print(f"Boltzmann density n_B: {n_boltzmann:.4e} cm^-3")
print(f"Intrinsic mean vacancy charge: {mean_charge(1.0):.4f} e")
print(f"Intrinsic vacancy density: {intrinsic_vacancies:.3e} cm^-3")
print(f"Vacancy fraction gamma: {gamma:.3f}")
print("Net donors (cm^-3), n/n_i, u, v, linear-rate factor r:")
for doping in (-1e20, -1e19, 0.0, 1e19, 3e19, 1e20):
    u = solve_u(doping)
    n = carriers(np.log(u))[0]
    v = vacancy_ratio(u)
    print(f"  {doping: .1e}  {n/n_intrinsic:.4f}  {u:.4f}"
          f"  {v:.4f}  {rate_factor(v):.4f}")
print("Following heavy-doping results: net donors 1.0e20 cm^-3")
print(f"Boltzmann v: {naive_v:.4f}; r: {rate_factor(naive_v):.4f}")
print(f"First degeneracy correction for u: {corrected_u:.4f}")
print(f"Mean vacancy charge: {mean_charge(heavy_u):.4f} e")
print(f"Vacancy density: {heavy_vacancies:.3e} cm^-3")
print(f"Absolute vacancy charge density: {vacancy_charge:.3e} e cm^-3")
print(f"p-type minimum u: {minimum_u:.4f}; v: {minimum.fun:.4f}")
print(f"Net acceptors at minimum: {minimum_acceptors:.3e} cm^-3")
print(f"Linear-rate factor at minimum: {rate_factor(minimum.fun):.4f}")
print(f"Largest canonical-count relative error: {max(canonical_errors):.2e}")
print(f"Count error if n/n_i replaces u: {100*naive_counted_error:.2f} %")
print(f"Direct reaction velocity: {direct_rate:.0f} um/h")
print(f"Intrinsic vacancy reaction velocity: {vacancy_rate:.0f} um/h")
print(f"Gas-transfer velocity: {gas_transfer:.2e} um/h")
print(f"Oxidant diffusivity: {diffusivity:.0f} um^2/h")
print(f"Solubility ratio C*/N1: {solubility_ratio:.2e}")
print(f"Parabolic constant B: {B:.5f} um^2/h")
print(f"Intrinsic linear constant: {linear_intrinsic:.6f} um/h")
print(f"Heavy-doping linear constant: {linear_heavy:.6f} um/h")
print(f"Linear-constant ratio with gas transfer: {flux_ratio:.4f}")
print(f"Intrinsic thickness after 1 h: {thicknesses[0]:.6f} um")
print(f"Heavy-doping thickness after 1 h: {thicknesses[1]:.6f} um")
print(f"Thickness ratio after 1 h: {thickness_ratio:.4f}")
print(f"Vacancy consumption/exchange ratio: {consumption_ratio:.2f}")
print(f"Supply-modified gamma: {supplied_gamma:.5f}")
print(f"Supply-modified linear-rate factor: {supplied_ratio:.4f}")
print("verified")
```

Printed output:

```
Temperature: 1200 K; kT: 0.10341 eV
Gap: 0.80 eV; intrinsic level: 0.40 eV
Effective density of each band: 2.00e+20 cm^-3
Vacancy level +/0: 0.10 eV
Vacancy level 0/-: 0.50 eV
Vacancy level -/2-: 0.70 eV
Neutral formation free energy: 2.50 eV
Lattice-site density: 5.00e+22 cm^-3
Intrinsic population a (+/neutral): 0.05496
Intrinsic population b (-/neutral): 0.38021
Intrinsic population c (2-/neutral): 0.02090
Sum 1+a+b+c: 1.45606
Intrinsic carrier density: 4.1488e+18 cm^-3
Boltzmann density n_B: 4.1793e+18 cm^-3
Intrinsic mean vacancy charge: -0.2521 e
Intrinsic vacancy density: 2.305e+12 cm^-3
Vacancy fraction gamma: 0.100
Net donors (cm^-3), n/n_i, u, v, linear-rate factor r:
  -1.0e+20  0.0353  0.0350  1.7743  1.0774
  -1.0e+19  0.3582  0.3565  0.8876  0.9888
   0.0e+00  1.0000  1.0000  1.0000  1.0000
   1.0e+19  2.7686  2.8047  1.5455  1.0545
   3.0e+19  7.3615  7.7123  3.5591  1.2559
   1.0e+20  24.1388  28.5683  19.8607  2.8861
Following heavy-doping results: net donors 1.0e20 cm^-3
Boltzmann v: 15.3596; r: 2.4360
First degeneracy correction for u: 28.6033
Mean vacancy charge: -1.5550 e
Vacancy density: 4.577e+13 cm^-3
Absolute vacancy charge density: 7.118e+13 e cm^-3
p-type minimum u: 0.3726; v: 0.8874
Net acceptors at minimum: 9.446e+18 cm^-3
Linear-rate factor at minimum: 0.9887
Largest canonical-count relative error: 1.48e-05
Count error if n/n_i replaces u: -21.66 %
Direct reaction velocity: 18000 um/h
Intrinsic vacancy reaction velocity: 2000 um/h
Gas-transfer velocity: 2.00e+07 um/h
Oxidant diffusivity: 2000 um^2/h
Solubility ratio C*/N1: 2.50e-06
Parabolic constant B: 0.01000 um^2/h
Intrinsic linear constant: 0.049950 um/h
Heavy-doping linear constant: 0.143888 um/h
Linear-constant ratio with gas transfer: 2.8806
Intrinsic thickness after 1 h: 0.041392 um
Heavy-doping thickness after 1 h: 0.071116 um
Thickness ratio after 1 h: 1.7181
Vacancy consumption/exchange ratio: 0.50
Supply-modified gamma: 0.06897
Supply-modified linear-rate factor: 2.3007
verified
```
